# Lang-Kobayashi delay equations: fourth-order integration and the onset of undamped relaxation oscillations: verification in Python

```python
"""Lang-Kobayashi laser with delayed feedback: RK4 with interpolated history.

Result under test: Hermite midpoint history keeps RK4 fourth order, and the
relaxation oscillation of an external-cavity mode becomes undamped at the
feedback rate kappa where D(i*omega) = 0, D being the characteristic function;
for weak damping and W tau near an odd multiple of pi, approximately
kappa = -Gam/(2 sqrt(1+a^2) cos(theta-atan a) sin^2(W tau/2)).

Symbols: E field (|E|^2 = photon number), N carrier number, a = alpha linewidth
enhancement factor, tau feedback delay, theta0 mirror phase (round-trip
optical phase of the feedback path at the free-running laser frequency),
theta = theta0 + shift*tau phase of the mode, W relaxation angular frequency,
Gam = gam_n + gam_s total damping (carriers + gain compression).
Times are in ns, rates in 1/ns, lengths in cm unless a name says otherwise.
"""
import cmath
import math
from types import SimpleNamespace as Record
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_continuous_lyapunov
from scipy.optimize import brentq, fsolve, minimize_scalar

# ---- rough typical InGaAsP/InP laser and silicon wire waveguide ----
WAVELENGTH_NM = 1550.0
LENGTH_UM, WIDTH_UM, THICK_UM = 300.0, 2.0, 0.15
FACET_R, GROUP_INDEX, LOSS_CM = 0.32, 3.7, 20.0
CONFINEMENT, DIFF_GAIN_CM2 = 0.3, 2.5e-16
TRANSPARENCY_CM3, COMPRESSION_CM3 = 1.0e18, 1.5e-17
CARRIER_LIFE_NS, ALPHA, CURRENT_MA = 2.0, 4.0, 25.0
WIRE_MM, WIRE_INDEX = 15.0, 4.2
MIRROR_PHASE = 4.0
SI_DNDT, T0_K, WARMING_K = 1.8e-4, 60.0, 10.0

C_CM_NS = const.c * 100 * 1e-9
V_GROUP = C_CM_NS / GROUP_INDEX
VOLUME = LENGTH_UM * WIDTH_UM * THICK_UM * 1e-12
MIRROR_LOSS = math.log(1 / FACET_R) / (LENGTH_UM * 1e-4)
ROUND_TRIP = 2 * LENGTH_UM * 1e-4 / V_GROUP
PER_MA = 1e-3 / const.e * 1e-9          # electrons per ns in 1 mA


def make_laser(current_ma=CURRENT_MA, compression=COMPRESSION_CM3):
    return Record(
        alpha=ALPHA, tau=2 * WIRE_MM * 0.1 * WIRE_INDEX / C_CM_NS,
        gp=V_GROUP * (MIRROR_LOSS + LOSS_CM), ge=1 / CARRIER_LIFE_NS,
        g=CONFINEMENT * V_GROUP * DIFF_GAIN_CM2 / VOLUME,
        ntr=TRANSPARENCY_CM3 * VOLUME,
        eps=compression * CONFINEMENT / VOLUME, pump=current_ma * PER_MA)


def mode_phase(las, kappa, theta0):
    """Phase theta of the external-cavity mode reached from theta0."""
    th, kt = theta0, kappa * las.tau
    for _ in range(60):
        f = th - theta0 + kt * (las.alpha * math.cos(th) + math.sin(th))
        d = 1 + kt * (math.cos(th) - las.alpha * math.sin(th))
        step = f / d
        th -= step
        if abs(step) < 1e-15:
            break
    return th


def steady(las, kappa, theta):
    """External-cavity mode and its local rates, given its phase theta."""
    gain = las.gp - 2 * kappa * math.cos(theta)
    s = ((las.pump - las.ge * (las.ntr + gain / las.g))
         / (gain * (1 + las.ge * las.eps / las.g)))
    n = las.ntr + gain * (1 + las.eps * s) / las.g
    gam_s = gain * las.eps * s / (1 + las.eps * s)
    stim = las.g * s / (1 + las.eps * s)
    shift = -kappa * (las.alpha * math.cos(theta) + math.sin(theta))
    return Record(gain=gain, s=s, n=n, shift=shift, gam_s=gam_s, stim=stim,
                  gam_n=las.ge + stim, w2=stim * (gain - gam_s))


def characteristic(lam, las, kappa, theta, extra=0.0, carriers_only=False):
    """extra: added carrier damping; carriers_only: index ignores compression."""
    st = steady(las, kappa, theta)
    c, s, a = math.cos(theta), math.sin(theta), las.alpha
    z = 1 - cmath.exp(-lam * las.tau)
    a_carrier = a * (1 + las.eps * st.s) if carriers_only else a
    a_photon = 0.0 if carriers_only else a
    inner = ((lam + st.gam_s + kappa * c * z) * (lam + kappa * c * z)
             + (kappa * s * z) ** 2 - a_photon * st.gam_s * kappa * s * z)
    return (st.w2 * (lam + kappa * z * (c - a_carrier * s))
            + (lam + st.gam_n + extra) * inner)


def leading_threshold(las, theta):
    st = steady(las, 0.0, 0.0)
    w = math.sqrt(st.w2)
    return -(st.gam_n + st.gam_s) / (
        2 * math.hypot(1, las.alpha) * math.cos(theta - math.atan(las.alpha))
        * math.sin(w * las.tau / 2) ** 2)


def hopf(las, phase, fixed_mirror=True, **variant):
    """Critical kappa and angular frequency at given mirror or mode phase."""
    st = steady(las, 0.0, 0.0)
    guess = [leading_threshold(las, math.pi + math.atan(las.alpha)),
             math.sqrt(st.w2)]

    def equations(v):
        th = mode_phase(las, v[0], phase) if fixed_mirror else phase
        d = characteristic(1j * v[1], las, v[0], th, **variant) / st.w2
        return [d.real, d.imag]
    root, _, flag, message = fsolve(equations, guess, full_output=True)
    assert flag == 1 and root[0] > 0 and root[1] > 0, message
    return root[0], root[1]


def make_rhs(las, kappa, theta0):
    half = 0.5 * (1 + 1j * las.alpha)
    feed = kappa * cmath.exp(-1j * theta0)
    g, ntr, eps, gp, ge, pump = (las.g, las.ntr, las.eps, las.gp, las.ge,
                                 las.pump)

    def rhs(e, n, e_delayed):
        p = e.real * e.real + e.imag * e.imag
        gain = g * (n - ntr) / (1 + eps * p)
        return (half * (gain - gp) * e + feed * e_delayed,
                pump - ge * n - gain * p)
    return rhs


def simulate(las, kappa, theta0, m, steps, kick=0.0, hermite=True):
    """RK4, step tau/m, started on the mode with N raised by the factor 1+kick."""
    st = steady(las, kappa, mode_phase(las, kappa, theta0))
    rhs, h, amp = make_rhs(las, kappa, theta0), las.tau / m, math.sqrt(st.s)

    def exact(t):
        return amp * cmath.exp(1j * st.shift * t)
    nodes = [exact((k - m) * h) for k in range(m + 1)]
    if hermite:
        mids = [exact((k - m + 0.5) * h) for k in range(m)]
    else:
        mids = [(nodes[k] + nodes[k + 1]) / 2 for k in range(m)]
    e, n = nodes[-1], st.n * (1 + kick)
    a1, b1 = rhs(e, n, nodes[0])
    for i in range(steps):
        mid, end = mids[i], nodes[i + 1]
        a2, b2 = rhs(e + h / 2 * a1, n + h / 2 * b1, mid)
        a3, b3 = rhs(e + h / 2 * a2, n + h / 2 * b2, mid)
        a4, b4 = rhs(e + h * a3, n + h * b3, end)
        new = e + h / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
        n += h / 6 * (b1 + 2 * b2 + 2 * b3 + b4)
        a_new, b_new = rhs(new, n, end)
        middle = (e + new) / 2
        if hermite:
            middle += h / 8 * (a1 - a_new)
        mids.append(middle)
        nodes.append(new)
        e, a1, b1 = new, a_new, b_new
    return np.array(nodes[m:]), h, st


def linear_parts(las, kappa, theta):
    """Numerical derivatives of the integrator's own right-hand side."""
    st = steady(las, kappa, theta)
    rhs = make_rhs(las, kappa, theta - st.shift * las.tau)
    amp, turn = math.sqrt(st.s), cmath.exp(-1j * st.shift * las.tau)

    def flow(u, v):
        e, ed = 1 + u[0] + 1j * u[1], 1 + v[0] + 1j * v[1]
        de, dn = rhs(amp * e, st.n + st.s * u[2], amp * ed * turn)
        de = de / amp - 1j * st.shift * e
        return np.array([de.real, de.imag, dn / st.s])
    zero, d = np.zeros(3), 1e-5
    assert np.max(np.abs(flow(zero, zero))) < 1e-7
    now = np.array([(flow(d * r, zero) - flow(-d * r, zero)) / (2 * d)
                    for r in np.eye(3)]).T
    past = np.array([(flow(zero, d * r) - flow(zero, -d * r)) / (2 * d)
                     for r in np.eye(3)]).T
    return now, past


CHEB = 32
_x = np.cos(np.pi * np.arange(CHEB + 1) / CHEB)
_w = np.ones(CHEB + 1)
_w[0] = _w[-1] = 2
_w *= (-1.0) ** np.arange(CHEB + 1)
DIFF = np.outer(_w, 1 / _w) / (_x[:, None] - _x[None, :] + np.eye(CHEB + 1))
DIFF -= np.diag(DIFF.sum(axis=1))


def rightmost(las, kappa, theta):
    """Rightmost root of the delay equation, phase-symmetry zero left out."""
    now, past = linear_parts(las, kappa, theta)
    big = np.kron(DIFF * 2 / las.tau, np.eye(3))
    big[:3] = 0
    big[:3, :3], big[:3, -3:] = now, past
    ev = np.linalg.eigvals(big)
    ev = np.delete(ev, np.argmin(np.abs(ev)))
    top = ev[np.argmax(ev.real)]
    return complex(top.real, abs(top.imag))


def simulated_growth(kappa, las, theta0):
    """Growth rate of the ringing, fitted to an RK4 trajectory."""
    m, stride = 80, 8
    e, h, st = simulate(las, kappa, theta0, m, int(10 / (las.tau / m)), 2e-5)
    x = (np.abs(e) ** 2 / st.s - 1)[int(4 / h)::stride]
    scale = np.max(np.abs(x))
    x = x / scale
    table = np.column_stack([x[1:-1], x[:-2], np.ones(len(x) - 2)])
    coef = np.linalg.lstsq(table, x[2:], rcond=None)[0]
    return math.log(-coef[1]) / (2 * stride * h)


laser = make_laser()
free = steady(laser, 0.0, 0.0)
damping = free.gam_n + free.gam_s
w_free = math.sqrt(free.w2)
threshold_ma = laser.ge * (laser.ntr + laser.gp / laser.g) / PER_MA
photon_j = const.h * const.c / (WAVELENGTH_NM * 1e-9)
power_mw = photon_j * free.s * V_GROUP * MIRROR_LOSS / 2 * 1e9 * 1e3

# free-running ringing: numerical Jacobian against the damping formula
ev0 = np.linalg.eigvals(linear_parts(laser, 0.0, 0.0)[0])
ring = ev0[np.argmax(ev0.imag)]
w_ring = math.sqrt(free.w2 + free.gam_n * free.gam_s - damping ** 2 / 4)
assert abs(ring - complex(-damping / 2, w_ring)) < 1e-3

# order of the integrator on an exact external-cavity mode
KAPPA_TEST = 0.5
meshes = (10, 20, 40, 80)


def mode_error(m, hermite):
    e, h, st = simulate(laser, KAPPA_TEST, MIRROR_PHASE, m, 10 * m, 0.0,
                        hermite)
    t = h * np.arange(len(e))
    return np.max(np.abs(e / (math.sqrt(st.s) * np.exp(1j * st.shift * t)) - 1))


err_h = [mode_error(m, True) for m in meshes]
err_l = [mode_error(m, False) for m in meshes]
order_h = math.log2(err_h[-2] / err_h[-1])
order_l = math.log2(err_l[-2] / err_l[-1])
assert 3.5 < order_h < 4.7, (order_h, err_h)
assert 1.8 < order_l < 2.2, (order_l, err_l)
# order on a kicked transient, by step halving
ends = [simulate(laser, KAPPA_TEST, MIRROR_PHASE, m, 5 * m, 2e-3)[0][-1]
        for m in (40, 80, 160)]
order_t = math.log2(abs(ends[0] - ends[1]) / abs(ends[1] - ends[2]))
assert 3.5 < order_t < 4.7, order_t

# threshold: characteristic function, collocation and trajectories
k_crit, w_crit = hopf(laser, MIRROR_PHASE)
th_crit = mode_phase(laser, k_crit, MIRROR_PHASE)
top = rightmost(laser, k_crit, th_crit)
assert abs(top - 1j * w_crit) < 2e-3, top
k_sim = brentq(simulated_growth, 0.45, 0.9, args=(laser, MIRROR_PHASE),
               xtol=1e-6)
assert abs(k_sim / k_crit - 1) < 2e-3, (k_sim, k_crit)
phase_table = []
for ph in (3.0, MIRROR_PHASE, 5.0):
    k = hopf(laser, ph)[0]
    for f in (0.25, 0.5, 0.75, 0.97):
        assert rightmost(laser, f * k, mode_phase(laser, f * k, ph)).real < 0
    assert rightmost(laser, 1.03 * k, mode_phase(laser, 1.03 * k, ph)).real > 0
    phase_table.append((ph, k))
grid = np.linspace(MIRROR_PHASE - 9, MIRROR_PHASE + 9, 20001)
resid = grid - MIRROR_PHASE + k_crit * laser.tau * (
    ALPHA * np.cos(grid) + np.sin(grid))
mode_count = int(np.sum(resid[1:] * resid[:-1] < 0))

# leading formula: the example, then a laser without gain compression
k_lead = leading_threshold(laser, th_crit)
assert abs(k_lead / k_crit - 1) < 0.10
plain = make_laser(compression=0.0)
worst_guess = math.pi + math.atan(ALPHA)
for offset in (-0.6, 0.0, 0.6):
    exact_k = hopf(plain, worst_guess + offset, fixed_mirror=False)[0]
    assert abs(leading_threshold(plain, worst_guess + offset) / exact_k - 1) < 0.05
k_plain = hopf(plain, MIRROR_PHASE)[0]

# smallest threshold over the mode phase, and stability below it of the
# non-saddle modes at 30 sampled phases
best = minimize_scalar(lambda th: hopf(laser, th, fixed_mirror=False)[0],
                       bounds=(worst_guess - 1, worst_guess + 1),
                       method="bounded")
k_min = best.fun
for f in (0.3, 0.6, 0.9, 0.98):
    for th in np.linspace(0, 2 * math.pi, 30, endpoint=False):
        k = f * k_min
        node = 1 + k * laser.tau * (math.cos(th) - ALPHA * math.sin(th))
        if node > 0.02:
            assert rightmost(laser, k, th).real < 1e-3, (f, th)

# long runs on both sides of the threshold
swings = {}
for ratio in (0.95, 1.025, 1.05):
    m = 40
    e, h, st = simulate(laser, ratio * k_crit, MIRROR_PHASE, m,
                        int(400 / (laser.tau / m)), 1e-3)
    p = np.abs(e) ** 2 / st.s
    q = int(20 / h)
    late, before = np.ptp(p[-q:]), np.ptp(p[-2 * q:-q])
    swings[ratio] = late
    if ratio < 1:
        assert late < 1e-3
    else:
        assert late > 0.02 and abs(late / before - 1) < 0.05, (late, before)
    if ratio == 1.025:
        y = p[-2 * q:] - np.mean(p[-2 * q:])
        up = np.flatnonzero((y[:-1] < 0) & (y[1:] >= 0))
        f_cycle = (len(up) - 1) / ((up[-1] - up[0]) * h)
        assert abs(f_cycle / (w_crit / (2 * math.pi)) - 1) < 0.05
assert swings[1.05] > swings[1.025]

# returned power for a given kappa, against the full compound mirror
r_facet = math.sqrt(FACET_R)


def returned_field(kappa):
    return kappa * ROUND_TRIP * r_facet / (1 - FACET_R)


def decibel(kappa):
    return 20 * math.log10(returned_field(kappa))


turns = np.exp(-1j * np.linspace(0, 2 * np.pi, 200))
back = returned_field(k_crit) * turns
compound = (r_facet + back) / (1 + r_facet * back)
rate = np.log(compound / r_facet) / ROUND_TRIP
multi_error = np.max(np.abs(rate - k_crit * turns)) / k_crit
assert multi_error < 0.01

# sizes of neglected effects
k_rec1 = hopf(laser, MIRROR_PHASE, extra=laser.ge)[0]
k_rec2 = hopf(laser, MIRROR_PHASE, extra=2 * laser.ge)[0]
k_index = hopf(laser, MIRROR_PHASE, carriers_only=True)[0]
lost_ma = threshold_ma * (math.exp(WARMING_K / T0_K) - 1)
warm = make_laser(CURRENT_MA - lost_ma)
k_warm, w_warm = hopf(warm, MIRROR_PHASE)
top_warm = rightmost(warm, k_warm, mode_phase(warm, k_warm, MIRROR_PHASE))
assert abs(top_warm - 1j * w_warm) < 2e-3
kelvin_turn = WAVELENGTH_NM * 1e-9 / (2 * WIRE_MM * 1e-3 * SI_DNDT)
spont = laser.gp * free.n / (free.n - laser.ntr)
drift = np.array([[-free.gam_s, free.stim],
                  [-(free.gain - free.gam_s), -free.gam_n]])
cov = solve_continuous_lyapunov(drift, -np.diag([2 * spont * free.s, 0.0]))
noise = math.sqrt(cov[0, 0]) / free.s
assert abs(math.sqrt(spont / (free.s * damping)) / noise - 1) < 0.03

print(f"laser length {LENGTH_UM:.0f} um, width {WIDTH_UM} um, layer {THICK_UM} um")
print(f"facet reflectance {FACET_R}, group index {GROUP_INDEX}")
print(f"internal loss {LOSS_CM:.0f} 1/cm, mirror loss {MIRROR_LOSS:.1f} 1/cm")
print(f"confinement {CONFINEMENT}, differential gain {DIFF_GAIN_CM2:.1e} cm2")
print(f"transparency {TRANSPARENCY_CM3:.1e} cm-3, compression {COMPRESSION_CM3:.1e} cm3")
print(f"carrier lifetime {CARRIER_LIFE_NS} ns, alpha {ALPHA}")
print(f"wavelength {WAVELENGTH_NM:.0f} nm, bias {CURRENT_MA} mA")
print(f"silicon wire {WIRE_MM} mm, group index {WIRE_INDEX}")
print(f"delay tau {laser.tau:.4f} ns, mirror phase {MIRROR_PHASE} rad")
print(f"laser round trip {ROUND_TRIP*1e3:.3f} ps")
print(f"photon loss rate {laser.gp:.1f} 1/ns, lifetime {1e3/laser.gp:.3f} ps")
print(f"gain slope g {laser.g:.4e} 1/ns, eps {laser.eps:.2e} per photon")
print(f"transparency carriers {laser.ntr:.3e}, steady carriers {free.n:.4e}")
print(f"threshold current {threshold_ma:.2f} mA")
print(f"photon number {free.s:.4e}, power per facet {power_mw:.2f} mW")
print(f"damping: carriers {free.gam_n:.3f}, compression {free.gam_s:.3f} 1/ns")
print(f"total damping Gamma {damping:.3f} 1/ns")
print(f"relaxation Omega {w_free:.3f} rad/ns, frequency {w_free/2/math.pi:.3f} GHz")
print(f"sin^2(Omega tau/2) {math.sin(w_free*laser.tau/2)**2:.4f}")
st = steady(laser, KAPPA_TEST, mode_phase(laser, KAPPA_TEST, MIRROR_PHASE))
print(f"test mode: kappa {KAPPA_TEST} 1/ns, shift {st.shift:.4f} rad/ns")
for m, eh, el in zip(meshes, err_h, err_l):
    print(f"m={m}: relative error Hermite {eh:.2e}, linear {el:.2e}")
print(f"observed order: Hermite {order_h:.2f}, linear {order_l:.2f}")
print(f"observed order on kicked transient {order_t:.2f}")
print(f"critical kappa, characteristic equation {k_crit:.5f} 1/ns")
print(f"critical kappa, RK4 trajectories {k_sim:.5f} 1/ns")
print(f"critical kappa, leading formula {k_lead:.4f} 1/ns")
print(f"critical returned power {decibel(k_crit):.2f} dB")
print(f"frequency at threshold {w_crit/2/math.pi:.3f} GHz")
print(f"mode phase at threshold {th_crit:.4f} rad, modes present {mode_count}")
for ph, k in phase_table:
    print(f"mirror phase {ph} rad: critical kappa {k:.4f} 1/ns")
print(f"minimum over phase: kappa {k_min:.4f} 1/ns, {decibel(k_min):.2f} dB")
print(f"mode phase at that minimum {best.x:.3f} rad")
for ratio, swing in swings.items():
    print(f"kappa/critical {ratio}: late peak-to-peak/mode power {swing:.2e}")
print(f"pulsation frequency at ratio 1.025: {f_cycle:.3f} GHz")
print(f"critical kappa without gain compression {k_plain:.4f} 1/ns")
print(f"carrier damping +1/lifetime: kappa {k_rec1:.4f} 1/ns")
print(f"carrier damping +2/lifetime: kappa {k_rec2:.4f} 1/ns")
print(f"index follows carriers only: kappa {k_index:.4f} 1/ns")
print(f"laser {WARMING_K:.0f} K warmer (T0 {T0_K:.0f} K): threshold +{lost_ma:.2f} mA")
print(f"  critical kappa at unchanged mirror phase {k_warm:.4f} 1/ns at {w_warm/2/math.pi:.3f} GHz")
print(f"silicon dn/dT {SI_DNDT:.1e} 1/K: phase turns once per {kelvin_turn:.3f} K")
print(f"repeated reflections and linearization: {100*multi_error:.2f} % of feedback term")
print(f"free-running rms power noise {100*noise:.2f} %")
print("all tests passed")
```

Running it gives:

```
laser length 300 um, width 2.0 um, layer 0.15 um
facet reflectance 0.32, group index 3.7
internal loss 20 1/cm, mirror loss 38.0 1/cm
confinement 0.3, differential gain 2.5e-16 cm2
transparency 1.0e+18 cm-3, compression 1.5e-17 cm3
carrier lifetime 2.0 ns, alpha 4.0
wavelength 1550 nm, bias 25.0 mA
silicon wire 15.0 mm, group index 4.2
delay tau 0.4203 ns, mirror phase 4.0 rad
laser round trip 7.405 ps
photon loss rate 469.8 1/ns, lifetime 2.129 ps
gain slope g 6.7521e-06 1/ns, eps 5.00e-08 per photon
transparency carriers 9.000e+07, steady carriers 1.6014e+08
threshold current 12.78 mA
photon number 1.6171e+05, power per facet 3.19 mW
damping: carriers 1.583, compression 3.768 1/ns
total damping Gamma 5.351 1/ns
relaxation Omega 22.467 rad/ns, frequency 3.576 GHz
sin^2(Omega tau/2) 0.9999
test mode: kappa 0.5 1/ns, shift 1.0313 rad/ns
m=10: relative error Hermite 4.08e-04, linear 1.20e-04
m=20: relative error Hermite 2.50e-05, linear 7.39e-05
m=40: relative error Hermite 1.52e-06, linear 2.32e-05
m=80: relative error Hermite 9.30e-08, linear 6.09e-06
observed order: Hermite 4.03, linear 1.93
observed order on kicked transient 4.43
critical kappa, characteristic equation 0.65429 1/ns
critical kappa, RK4 trajectories 0.65425 1/ns
critical kappa, leading formula 0.6493 1/ns
critical returned power -47.89 dB
frequency at threshold 3.629 GHz
mode phase at threshold 4.5003 rad, modes present 1
mirror phase 3.0 rad: critical kappa 0.7224 1/ns
mirror phase 4.0 rad: critical kappa 0.6543 1/ns
mirror phase 5.0 rad: critical kappa 0.7554 1/ns
minimum over phase: kappa 0.6535 1/ns, -47.90 dB
mode phase at that minimum 4.452 rad
kappa/critical 0.95: late peak-to-peak/mode power 1.70e-13
kappa/critical 1.025: late peak-to-peak/mode power 2.24e-01
kappa/critical 1.05: late peak-to-peak/mode power 3.14e-01
pulsation frequency at ratio 1.025: 3.628 GHz
critical kappa without gain compression 0.1989 1/ns
carrier damping +1/lifetime: kappa 0.7157 1/ns
carrier damping +2/lifetime: kappa 0.7773 1/ns
index follows carriers only: kappa 0.6474 1/ns
laser 10 K warmer (T0 60 K): threshold +2.32 mA
  critical kappa at unchanged mirror phase 0.6424 1/ns at 3.387 GHz
silicon dn/dT 1.8e-04 1/K: phase turns once per 0.287 K
repeated reflections and linearization: 0.47 % of feedback term
free-running rms power noise 3.53 %
all tests passed
```
